# Berreman absorption and longitudinal optical modes in a very thin film: a numerical check

```python
"""Berreman absorption of a film much thinner than the wavelength.
Result under test: for p-polarized light from vacuum the film absorbs,
to first order in its thickness,
  A = 4 k0 d p1/|p1+p3|^2 * (|p3|^2 Im eps_x + s^2 Im(-1/eps_z)),
s = sin(angle), p1 = cos(angle), p3 = Ex/(Z0 Hy) of the substrate,
k0 = 2 pi * wavenumber, d = thickness. For weak damping,
Im(-1/eps_z) peaks close to the LO frequencies.
Time factor exp(-i omega t); wavenumbers in cm^-1, thickness in nm.
A film tensor is passed as (eps_xx, eps_xz, eps_zz).
Model parameters are rough, in the regime of hafnia on titanium nitride."""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

EV_PER_CM = const.h * const.c * 100 / const.e
eps_inf = 4.5
TO = np.array([250.0, 400.0])
strength = np.array([12.0, 5.0])
gamma = 30.0
thickness = 10.0
angle = np.radians(70.0)
plasma_eV, scatter_eV = 7.0, 0.5


def permittivity(nu, scale=1.0, damping=gamma):
    return eps_inf + np.sum(scale * strength * TO**2
                            / (TO**2 - nu**2 - 1j * damping * nu))


def phase_thickness(nu, d):
    return 2 * np.pi * nu * d * 1e-7


def impedance(eps, th):
    return np.sqrt(eps - np.sin(th)**2 + 0j) / eps


def metal_eps(nu):
    energy = nu * EV_PER_CM
    return 1 - plasma_eV**2 / (energy**2 + 1j * energy * scatter_eV)


def solve_p(nu, d, tensor, load, th):
    """Plane waves of the vector wave equation, matched at both faces.
    Returns reflection amplitude of H and power fraction lost in film."""
    s, p1 = np.sin(th), np.cos(th)
    exx, exz, ezz = tensor
    eps = np.array([[exx, 0, exz], [0, 1, 0], [exz, 0, ezz]], complex)

    def determinant(k):
        cross = np.array([[0, -k, 0], [k, 0, -s], [0, s, 0]])
        wave = cross @ cross + eps
        return wave[0, 0] * wave[2, 2] - wave[0, 2] * wave[2, 0]
    minus, zero, plus = [determinant(k) for k in (-1.0, 0.0, 1.0)]
    kz = np.roots([(plus + minus) / 2 - zero, (plus - minus) / 2, zero])
    ex = np.full(2, ezz - s**2, complex)
    ez = -(exz + s * kz)
    h = kz * ex - s * ez
    f = np.exp(1j * kz * phase_thickness(nu, d))
    matrix = np.array([[p1, ex[0], ex[1], 0],
                       [-1, h[0], h[1], 0],
                       [0, ex[0] * f[0], ex[1] * f[1], -load],
                       [0, h[0] * f[0], h[1] * f[1], -1]], complex)
    r, _, _, t = np.linalg.solve(matrix, np.array([p1, 1, 0, 0], complex))
    return r, 1 - abs(r)**2 - np.real(load) * abs(t)**2 / p1


def solve_s(nu, d, eps, eps_sub, th):
    """Film absorption for s polarization from summed multiple reflections."""
    y = [np.sqrt(e - np.sin(th)**2 + 0j) for e in (1.0, eps, eps_sub)]
    r12, r23 = (y[0]-y[1])/(y[0]+y[1]), (y[1]-y[2])/(y[1]+y[2])
    f = np.exp(1j * y[1] * phase_thickness(nu, d))
    den = 1 + r12 * r23 * f**2
    r = (r12 + r23 * f**2) / den
    t = (1 + r12) * (1 + r23) * f / den
    return 1 - abs(r)**2 - y[2].real * abs(t)**2 / y[0].real


def first_order_p(nu, d, tensor, load, th):
    s, p1 = np.sin(th), np.cos(th)
    exx, exz, ezz = tensor
    loss = (np.imag(exx - exz**2 / ezz) * abs(load)**2
            + s**2 * np.imag(-1 / ezz)
            - 2 * s * np.imag(exz / ezz) * np.real(load))
    return 4 * phase_thickness(nu, d) * p1 / abs(p1 + load)**2 * loss


def first_order_dR(nu, d, tensor, load, th):
    s, p1 = np.sin(th), np.cos(th)
    exx, exz, ezz = tensor
    top = 1 - s**2 / ezz - (exx - exz**2 / ezz) * load**2
    return (-4 * phase_thickness(nu, d) * p1
            * np.imag(top / (p1**2 - load**2)))


def first_order_s(nu, d, eps, eps_sub, th):
    c = np.cos(th)
    y3 = np.sqrt(eps_sub - np.sin(th)**2 + 0j)
    return 4 * phase_thickness(nu, d) * c * np.imag(eps) / abs(c + y3)**2


def isotropic(e):
    return (e, 0.0, e)


def local_maxima(x, y):
    inner = (y[1:-1] > y[:-2]) & (y[1:-1] > y[2:])
    return x[1:-1][inner], y[1:-1][inner]


def upper_peak(func):
    res = minimize_scalar(lambda v: -func(v), bounds=(590, 770),
                          method="bounded", options={"xatol": 1e-4})
    return res.x, -res.fun


# First-order laws against full solutions: error must halve with thickness.
th_test, nu_test, sub_test = np.radians(50), 500.0, 4 + 2j
load_test = impedance(sub_test, th_test)
bare = abs((np.cos(th_test)-load_test) / (np.cos(th_test)+load_test))**2
for tensor in [(6+3j, 0.0, 2+1.5j), (6+3j, 1.2+0.5j, 2+1.5j)]:
    errors = []
    for d in (0.4, 0.2):
        r, absorbed = solve_p(nu_test, d, tensor, load_test, th_test)
        args = (nu_test, d, tensor, load_test, th_test)
        errors.append([absorbed / first_order_p(*args) - 1,
                       (abs(r)**2 / bare - 1) / first_order_dR(*args) - 1])
    errors = np.array(errors)
    assert np.all(abs(errors) < 1e-2)
    assert np.all(abs(errors[0] / errors[1] - 2) < 0.1)
err_s = [solve_s(nu_test, d, 6+3j, sub_test, th_test)
         / first_order_s(nu_test, d, 6+3j, sub_test, th_test) - 1
         for d in (0.4, 0.2)]
assert abs(err_s[0]) < 1e-2 and abs(err_s[0] / err_s[1] - 2) < 0.1

# LO modes: oscillators at fixed displacement versus zeros of permittivity.
charge = np.sqrt(strength) * TO
eigval, eigvec = np.linalg.eigh(np.diag(TO**2)
                                + np.outer(charge, charge) / eps_inf)
LO = np.sqrt(eigval)
L = (charge @ eigvec)**2 / eps_inf**2


def find_zeros(scale=1.0):
    f = lambda v: permittivity(v, scale, 0.0).real
    return np.array([brentq(f, TO[0] + 0.01, TO[1] - 0.01),
                     brentq(f, TO[1] + 0.01, 3000.0)])


assert np.allclose(LO, find_zeros(), rtol=1e-8)
for nu in (200.0, 320.0, 500.0, 690.0):
    modes = -1/eps_inf + np.sum(L / (LO**2 - nu**2 - 1j*gamma*nu))
    assert abs(modes + 1 / permittivity(nu)) < 1e-10


def on_metal(nu, th=angle, d=thickness, tensor=None):
    tensor = isotropic(permittivity(nu)) if tensor is None else tensor
    return solve_p(nu, d, tensor, impedance(metal_eps(nu), th), th)[1]


# Spectra from the full solutions.
grid = np.arange(150.0, 900.0, 1.0)
metal_x, metal_y = local_maxima(grid, np.array([on_metal(v) for v in grid]))
strongest = np.sort(metal_x[np.argsort(metal_y)[-2:]])
assert np.all(abs(strongest - LO) < 3)
free_p = lambda v: solve_p(v, thickness, isotropic(permittivity(v)),
                           np.cos(angle), angle)[1]
free_s = lambda v: solve_s(v, thickness, permittivity(v), 1.0, angle)
fp_x, fp_y = local_maxima(grid, np.array([free_p(v) for v in grid]))
fs_x, fs_y = local_maxima(grid, np.array([free_s(v) for v in grid]))
assert len(fs_x) == 2 and np.all(abs(fs_x - TO) < 5)
assert np.min(abs(fp_x - LO[1])) < 3 and np.min(abs(fp_x - TO[0])) < 5

# Cause: remove the phonons of one direction at a time.
without_normal, without_plane = [], []
for nu in LO:
    e, full = permittivity(nu), on_metal(nu)
    without_normal.append(on_metal(nu, tensor=(e, 0.0, eps_inf)) / full)
    without_plane.append(on_metal(nu, tensor=(eps_inf, 0.0, e)) / full)
assert max(without_normal) < 0.05
assert max(abs(np.array(without_plane) - 1)) < 0.05

# Angular law on the electrode.
law = lambda a: np.sin(a)**2 / np.cos(a)
a10, a30 = np.radians([10.0, 30.0])
assert abs(on_metal(LO[1], a10)/on_metal(LO[1], a30)
           / (law(a10)/law(a30)) - 1) < 0.05

# Radiative damping on an ideal conductor, where the linear law fails.
rad_per_nm = 2 * np.pi * 1e-7 * L[1] * law(angle)
ideal = lambda v, d: solve_p(v, d, isotropic(permittivity(v)), 0.0, angle)[1]
near = np.linspace(600, 760, 81)
G = rad_per_nm * 100.0
saturated = 4*gamma*G*near**2 / ((LO[1]**2-near**2)**2
                                 + (gamma+G)**2 * near**2)
exact_100 = np.array([ideal(v, 100.0) for v in near])
saturation_error = np.max(abs(saturated - exact_100)) / exact_100.max()
assert saturation_error < 0.05
linear_100 = first_order_p(LO[1], 100.0, isotropic(permittivity(LO[1])),
                           0.0, angle)
d_crit = gamma / rad_per_nm
nu_crit, A_crit = upper_peak(lambda v: ideal(v, d_crit))
assert A_crit > 0.98

# Example on the thick electrode and effects left out of it.
nu_peak, A_peak = upper_peak(on_metal)
load_peak = impedance(metal_eps(nu_peak), angle)
A_linear = first_order_p(nu_peak, thickness,
                         isotropic(permittivity(nu_peak)), load_peak, angle)


def relative_drop(nu, load):
    r = solve_p(nu, thickness, isotropic(permittivity(nu)), load, angle)[0]
    r0 = (np.cos(angle) - load) / (np.cos(angle) + load)
    return 1 - abs(r / r0)**2


drop_thick = relative_drop(nu_peak, load_peak)
r_stack = solve_p(nu_peak, 20.0, isotropic(metal_eps(nu_peak)),
                  impedance(11.7, angle), angle)[0]
load_thin = np.cos(angle) * (1 - r_stack) / (1 + r_stack)
drop_thin = relative_drop(nu_peak, load_thin)
skin = 1e7 / (2*np.pi*nu_peak*np.sqrt(metal_eps(nu_peak)).imag)
LO_weak = find_zeros(0.8)[1]
LO_mean = find_zeros(0.9)[1]


def tilted(nu):
    a, b = permittivity(nu), permittivity(nu, 0.8)
    return on_metal(nu, tensor=((a+b)/2, (a-b)/2, (a+b)/2))


nu_tilt, A_tilt = upper_peak(tilted)
assert abs(nu_tilt - LO_mean) < 3
spread = np.mean([on_metal(nu_peak, np.radians(a))
                  for a in np.linspace(65, 75, 21)])
uneven = np.array([gamma, 2 * gamma])
nu_wide, A_wide = upper_peak(lambda v: on_metal(
    v, tensor=isotropic(permittivity(v, 1.0, uneven))))
speed = 5e3
k_shift = speed*np.pi/(thickness*1e-9) / (2*np.pi*const.c*100)
dispersion = -k_shift**2 / (2 * LO[1])
drift_rate, warming = -0.02, 60.0
resistivity = (scatter_eV*const.e/const.hbar
               / (const.epsilon_0*(plasma_eV*const.e/const.hbar)**2)) * 1e8

fmt = lambda a, n=1: " ".join(f"{v:.{n}f}" for v in a)
print(f"Film thickness {thickness:.0f} nm, angle {np.degrees(angle):.0f} deg")
print(f"eps_inf {eps_inf}, static eps {permittivity(0.0).real:.1f}")
print(f"TO {fmt(TO)} cm^-1, strengths {fmt(strength)}")
print(f"Common phonon damping {gamma:.0f} cm^-1")
print(f"Electrode: plasma {plasma_eV} eV, scattering {scatter_eV} eV")
print(f"Electrode resistivity {resistivity:.0f} uOhm cm")
print(f"LO {fmt(LO)} cm^-1 = {fmt(LO*EV_PER_CM*1e3)} meV")
print(f"LO weights L {fmt(L, 0)} cm^-2")
loss_LO = [np.imag(-1 / permittivity(v)) for v in LO]
print(f"Im(-1/eps) at the two LO: {fmt(loss_LO, 3)}")
print(f"Im eps at the two TO: {fmt([permittivity(v).imag for v in TO])}")
print(f"Vacuum wavelength at upper LO {1e4/LO[1]:.2f} um")
print(f"k0 d at upper LO {phase_thickness(LO[1], thickness):.5f}")
print(f"Electrode eps at upper peak {metal_eps(nu_peak):.0f}")
print(f"|p3| there {abs(load_peak):.4f}, cos(angle) {np.cos(angle):.4f}")
print("On electrode, p light, full solution:")
print(f" all maxima {fmt(metal_x, 0)} cm^-1")
print(f" film absorption there {fmt(100*metal_y, 3)} %")
print(f" upper peak {nu_peak:.2f} cm^-1 = {nu_peak*EV_PER_CM*1e3:.2f} meV")
print(f" absorption {100*A_peak:.2f} %, first order {100*A_linear:.2f} %")
print(f" relative reflectance drop {100*drop_thick:.2f} %")
print("Fraction left at lower, upper LO when phonons are removed:")
print(f" normal phonons removed {fmt(without_normal, 5)}")
print(f" in-plane phonons removed {fmt(without_plane, 5)}")
print("Free-standing film, full solution:")
print(f" p maxima {fmt(fp_x, 0)} cm^-1, {fmt(100*fp_y, 2)} %")
print(f" s maxima {fmt(fs_x, 0)} cm^-1, {fmt(100*fs_y, 2)} %")
print("Upper LO absorption on electrode against angle:")
for a in (10, 30, 50, 70, 80):
    print(f" {a} deg: {100*on_metal(LO[1], np.radians(a)):.3f} %")
print("Ideal conductor, upper LO:")
print(f" radiative damping at 10 nm {10*rad_per_nm:.3f} cm^-1")
print(f" 100 nm: linear law {linear_100:.3f}, full {exact_100.max():.3f}")
print(f" 100 nm: saturated law, largest grid value {saturated.max():.3f}")
print(f" worst saturated-law error {100*saturation_error:.1f} % of peak")
print(f" critical thickness {d_crit:.0f} nm")
print(f" wavelength/critical thickness {1e7/LO[1]/d_crit:.0f}")
print(f" peak there {100*A_crit:.2f} % at {nu_crit:.1f} cm^-1")
print("Effects left out of the example:")
print(f" first-order overestimate {100*(A_linear/A_peak-1):.1f} %")
print(f" electrode field decay length {skin:.0f} nm")
print(f" 20 nm electrode on Si (eps 11.7): drop relative to its much lower bare reflectance {100*drop_thin:.2f} %")
print(f" 20 % weaker normal modes: LO shift {LO_weak-LO[1]:.1f} cm^-1")
print(f" 45 deg tilt: peak {nu_tilt:.1f}, eps_zz zero {LO_mean:.1f} cm^-1")
print(f" angle spread +-5 deg, end points at full weight: absorption {100*(spread/A_peak-1):+.1f} %")
print(f" upper TO damping doubled: peak {100*A_wide:.2f} %")
print(f" LO dispersion (rough {speed/1e3:.0f} km/s): {dispersion:.3f} cm^-1")
print(f" assumed drift {drift_rate} cm^-1/K, warming {warming:.0f} K:")
print(f"  LO shift {drift_rate*warming:.1f} cm^-1")
print("checks complete")
```

It prints:

```
Film thickness 10 nm, angle 70 deg
eps_inf 4.5, static eps 21.5
TO 250.0 400.0 cm^-1, strengths 12.0 5.0
Common phonon damping 30 cm^-1
Electrode: plasma 7.0 eV, scattering 0.5 eV
Electrode resistivity 76 uOhm cm
LO 320.9 681.2 cm^-1 = 39.8 84.5 meV
LO weights L 1421 75122 cm^-2
Im(-1/eps) at the two LO: 0.153 3.676
Im eps at the two TO: 100.6 67.6
Vacuum wavelength at upper LO 14.68 um
k0 d at upper LO 0.00428
Electrode eps at upper peak -190+1128j
|p3| there 0.0296, cos(angle) 0.3420
On electrode, p light, full solution:
 all maxima 251 321 400 681 cm^-1
 film absorption there 0.073 0.300 0.135 13.450 %
 upper peak 681.18 cm^-1 = 84.46 meV
 absorption 13.45 %, first order 14.52 %
 relative reflectance drop 14.97 %
Fraction left at lower, upper LO when phonons are removed:
 normal phonons removed 0.02029 0.00009
 in-plane phonons removed 0.97957 1.00027
Free-standing film, full solution:
 p maxima 250 400 681 cm^-1, 5.13 5.50 3.94 %
 s maxima 250 400 cm^-1, 30.48 31.87 %
Upper LO absorption on electrode against angle:
 10 deg: 0.186 %
 30 deg: 1.723 %
 50 deg: 5.263 %
 70 deg: 13.452 %
 80 deg: 24.124 %
Ideal conductor, upper LO:
 radiative damping at 10 nm 1.219 cm^-1
 100 nm: linear law 1.625, full 0.818
 100 nm: saturated law, largest grid value 0.820
 worst saturated-law error 2.3 % of peak
 critical thickness 246 nm
 wavelength/critical thickness 60
 peak there 99.90 % at 684.6 cm^-1
Effects left out of the example:
 first-order overestimate 7.9 %
 electrode field decay length 90 nm
 20 nm electrode on Si (eps 11.7): drop relative to its much lower bare reflectance 15.71 %
 20 % weaker normal modes: LO shift -51.3 cm^-1
 45 deg tilt: peak 655.9, eps_zz zero 655.9 cm^-1
 angle spread +-5 deg, end points at full weight: absorption +1.7 %
 upper TO damping doubled: peak 8.40 %
 LO dispersion (rough 5 km/s): -0.051 cm^-1
 assumed drift -0.02 cm^-1/K, warming 60 K:
  LO shift -1.2 cm^-1
checks complete
```
